Where carbon begins to reduce silica: crossing two oxidation free-energy lines

**Problem**

The standard free energies of oxidation of silicon and carbon are represented by two straight lines. Each refers to the consumption of one mole of O₂, with T in kelvin and energies in kJ:

Si + O₂ → SiO₂, g_Si = −907 + 0.175 T

2C + O₂ → 2CO, g_C = −223.4 − 0.1753 T

(a) Estimate the temperature at which the lines cross from the sizes of the heats of reaction and the number of moles of gas made or consumed.

(b) Find the crossing from the full lines, and state which reaction changes direction there and in which sense.

(c) Find how the crossing moves when the carbon monoxide pressure is lowered to 0.01 bar.

(d) Decide how much of the answer survives when silicon melts, silicon carbide can form, and silicon monoxide gas can escape.

The standard state of a gas is the ideal gas at 1 bar, and that of a solid or liquid is the pure substance. Silicon, silica and carbon are taken as pure, so each has unit activity. In parts (a) to (c) the lines are used at all temperatures considered, and no substances other than those in the two reactions are allowed.

**A first estimate by scaling**

At constant temperature and pressure a reaction can proceed if it lowers the Gibbs free energy. For a standard reaction free energy of the form g = a + bT, the relation dg/dT = −ΔS gives

ΔS = −b

and then g = ΔH − TΔS gives

ΔH = g + TΔS = a + bT − bT = a.

The intercept is therefore the heat of reaction and the slope is minus the entropy of reaction, both constant within the linear model.

In these two reactions the sign of the slope follows the change in the amount of gas. The solids also contribute to the entropy change, but less than the gases do. Oxidizing silicon consumes one mole of O₂ and makes a solid. The entropy falls, and the line rises with temperature. Oxidizing carbon consumes one mole of O₂ and makes two moles of CO, a net gain of one mole of gas. The entropy rises, and the line falls.

Let σ be the size of the net entropy change for each mole of gas made or consumed, with the contribution of the solids included. The two slopes are then roughly +σ and −σ, and they differ by 2σ. If the heats differ by h, the lines meet when the entropy term has made up that difference:

T ≈ h/(2σ).

To one significant figure the heats are −900 and −200 kJ, so h ≈ 700 kJ. The slope of the silicon line, to the same precision, gives σ ≈ 0.2 kJ/K. Hence

T ≈ 700/(2 × 0.2) = 1750 K.

The estimate already contains the physical reason for the crossing. Per mole of O₂, oxidizing silicon releases more heat than oxidizing carbon to CO, but carbon carries the oxygen away as a gas, and the advantage of making gas grows in proportion to T.

**The solution from the full lines**

Subtract the silicon reaction from the carbon reaction. Reversing silicon oxidation changes the sign of its free energy, and the O₂ cancels because both reactions were written for one mole of it:

SiO₂ + 2C → Si + 2CO

ΔG° = g_C − g_Si.

Insert the lines and collect the constant and linear terms:

ΔG° = (−223.4 − 0.1753 T) − (−907 + 0.175 T)

ΔG° = (−223.4 + 907) − (0.1753 + 0.175) T

ΔG° = h − sT, with h = 683.6 kJ and s = 0.3503 kJ/K.

At the crossing g_C = g_Si, so ΔG° = 0 and

T* = h/s = 683.6/0.3503 = 1951.5 K,

or about 1680 °C. Since ΔG° is linear in T with a nonzero slope, this is its one zero. Since s is positive, ΔG° passes from positive to negative on heating. Two temperatures on either side show the change of sign:

At 1800 K: ΔG° = −538.94 − (−592.00) = +53.06 kJ.

At 2100 K: ΔG° = −591.53 − (−539.50) = −52.03 kJ.

With CO held at 1 bar, silica and carbon are stable together below T*. Above it, within this set of substances, carbon reduces silica to silicon.

The result can also be found without forming this reaction. Take one mole of SiO₂ and two moles of C, and minimize the total Gibbs energy over the amounts of Si, C, SiO₂, CO and O₂ while conserving the atoms of each element. The stable products change from SiO₂ and C to Si and CO at 1951.5 K, in agreement with h/s.

**What the crossing means for oxygen**

The same condition can be read as a competition for oxygen. An O₂ pressure p(O₂), measured in bar, changes the chemical potential of oxygen by RT ln p(O₂). Oxygen is a reactant, so this term enters the reaction free energy with a minus sign. Silicon and silica are in equilibrium when

g_Si − RT ln p(O₂) = 0,

which gives

p(O₂) = exp[g_Si/(RT)].

With CO at 1 bar, the carbon reaction gives the same expression with g_C in place of g_Si. At T* both free energies are −565.49 kJ, and both equilibria require an oxygen pressure of 7.3 × 10⁻¹⁶ bar. Above T*, g_C is the more negative, so carbon with CO at 1 bar maintains an oxygen pressure below the one silica needs, and silica gives up oxygen. Below T* the order is reversed.

**Lower carbon monoxide pressure**

If CO has the pressure p, in bar, its chemical potential differs from the standard value by RT ln p per mole. Two moles are produced, so

ΔG = h − sT + 2RT ln p.

Setting ΔG = 0 at a fixed temperature gives the equilibrium pressure:

2RT ln p = −(h − sT)

p = exp[−(h − sT)/(2RT)].

At 1800 K, with R = 0.008314 kJ/(mol K), the exponent is

−53.06/(2 × 0.008314 × 1800) = −1.77,

so p = 0.17 bar. A positive ΔG° thus does not mean that no reaction occurs. In a closed vessel without CO at the start, and with enough silica and carbon, this model lets the reaction run until CO reaches 0.17 bar. If pumping or a gas stream holds CO below that pressure, the reaction continues.

To find the crossing at a fixed pressure, collect the terms containing T:

h = T(s − 2R ln p)

T*(p) = h/(s − 2R ln p).

For p = 0.01, ln p = −4.605 and −2R ln p = +0.0766 kJ/K. Therefore

T* = 683.6/(0.3503 + 0.0766) = 1601 K.

The crossing falls by about 350 K. A dilute gas has more entropy per mole, by −R ln p, and the reaction makes two moles of it. The heat h has not changed, because the enthalpy of an ideal gas does not depend on its pressure. At p = 1 the logarithm vanishes and the earlier result returns. As p tends to zero the formula sends T* slowly to zero, but the linear fits lose their justification far from the temperatures they represent, and a reaction between cold solids may be too slow to reach equilibrium.

**Comparison of the estimate with the solution**

The estimate of 1750 K lies 10% below the line solution of 1951.5 K. The two sources of this difference can be separated. The rounded heat was too large by the factor 700/683.6 = 1.024, which raises T. The rounded entropy was too large by the factor 0.4/0.3503 = 1.142, which lowers T. Together they give

1.024/1.142 = 0.90,

which is the ratio of the two temperatures. The rounding of σ is therefore the main source of the error; the scaling argument itself is not at fault. If σ is kept at 0.175 kJ/K and h at 683.6 kJ, the scaling formula gives

683.6/(2 × 0.175) = 1953 K.

The close agreement reflects the nearly equal and opposite slopes of the two given lines, as the count of −1 and +1 mole of gas suggests.

The coefficients also limit the precision of the full solution. Suppose each is uncertain by half a unit in its last printed digit, with −907 known to the nearest whole kJ. In the most unfavourable combinations h changes by 0.5 + 0.05 = 0.55 kJ and s by 0.0005 + 0.00005 = 0.00055 kJ/K. The limits are then

T_min = 683.05/0.35085 = 1946.8 K

T_max = 684.15/0.34975 = 1956.1 K.

An answer of 1950 K, uncertain by about 5 K from rounding alone, is what the data support. An error in the free energies themselves has a separate effect. If the true ΔG° is h + δ − sT, its zero is

T = (h + δ)/s = T* + δ/s.

Each kJ of error moves the crossing by 2.85 K, and an error of 5 kJ moves it by 14 K. The shift is set by s, the difference between the slopes. Because the lines cross steeply, the relative error is not magnified: an error of 1% in one of the free energies at the crossing, about 5.7 kJ, moves T* by about 16 K, or 0.8%.

**What the two lines leave out**

The following corrections use rough typical data. They are meant to show the size and direction of each effect, not to replace an assessed set of thermochemical data.

*Melting of silicon.* Silicon melts near Tm = 1687 K, below the crossing, with a heat of fusion L of about 50 kJ/mol. The given silicon line is taken here to refer to solid silicon; if it had been fitted to the liquid, this correction would have to be omitted. With equal heat capacities for solid and liquid, the entropy of fusion is L/Tm, and

G_liquid − G_solid = L − T(L/Tm) = L(1 − T/Tm).

This is negative above Tm. Silicon is a product, so the difference is added to ΔG°:

ΔG° = (h + L) − (s + L/Tm)T.

With L/Tm = 0.0296 kJ/K, the zero is at

T = 733.6/0.3799 = 1931 K,

a shift of −21 K. At 0.01 bar CO the crossing, 1601 K, lies below the melting point and needs no such correction.

*Silicon carbide.* The formation of carbide from solid silicon and carbon is represented by

Si + C → SiC, g_SiC = −73 + 0.0075 T kJ.

Add this to the reduction of silica to solid silicon. The silicon cancels:

SiO₂ + 3C → SiC + 2CO

ΔG° = (683.6 − 73) − (0.3503 − 0.0075)T = 610.6 − 0.3428 T.

The zero is at 1781 K. Carbide therefore appears about 170 K below the crossing of the two original lines. No melting correction enters, because silicon is neither a reactant nor a product. With CO at 0.01 bar the zero moves to 610.6/(0.3428 + 0.0766) = 1456 K, so carbide also forms well below the 1601 K crossing of part (c).

To obtain silicon, the carbide must then react with more silica. Subtract twice the carbide formation from the original reduction:

SiO₂ + 2SiC → 3Si + 2CO.

The two moles of carbon on the left of the original reaction cancel those released by the carbide. Three moles of molten silicon are produced, so the melting term enters three times:

ΔG° = (683.6 + 2 × 73 + 3 × 50) − (0.3503 + 2 × 0.0075 + 3 × 0.0296)T

ΔG° = 979.6 − 0.4542 T.

This gives 2157 K. Silica itself melts near 2000 K, with a heat of fusion of roughly 10 kJ/mol; including that moves the result by only 1 to 2 K.

The atom balance shows what happens to one mole of SiO₂ and two of C with CO held at 1 bar and SiO excluded. Above 1781 K the carbon is used up by two thirds of the silica, leaving 2/3 mole of SiC and 1/3 mole of SiO₂. These remain together until 2157 K, where their ratio of two to one is just what the second reaction requires. Minimizing the Gibbs energy of this charge, with carbide and molten silicon allowed, gives the same two temperatures. The crossing near 1950 K then marks no change in the stable products. It belongs to a reaction that carbide formation has overtaken.

*Silicon monoxide gas.* Silicon and silica can also react to form a gas:

Si + SiO₂ → 2SiO.

Take the formation of one mole of SiO from solid silicon and half a mole of O₂ as g_SiO = −104 − 0.0825 T kJ. Subtracting the formation of silica and accounting for molten silicon as a reactant gives

ΔG° = 2g_SiO − g_Si − L(1 − T/Tm).

At 1931 K the three terms give

ΔG° = −526.6 + 569.1 + 7.2 = 49.7 kJ.

Two moles of gas are formed, so the equilibrium pressure is

p(SiO) = exp[−ΔG°/(2RT)] = exp(−49.7/32.1) = 0.21 bar.

This is a substantial fraction of the CO pressure. If carbide is excluded and the total pressure of CO and SiO is set to 1 bar, silicon, silica and carbon coexist at 1914 K, with 0.82 bar of CO and 0.18 bar of SiO. The further shift is modest, but the loss of silicon as vapour is not negligible.

At 2157 K the SiO pressure over silicon and silica would be 1.76 bar. With CO at 1 bar the gas would have a total pressure of 2.76 bar. The temperature of 2157 K is therefore a standard-state threshold for the condensed reaction. It is not an operating point for a vessel open to the atmosphere, where silicon and silica in contact would be consumed as SiO before reaching that equilibrium. If instead the total pressure of CO and SiO is set to 1 bar, the same data let silicon, silica and carbide coexist at about 2060 K, with 0.27 bar of CO and 0.73 bar of SiO. Silicon can therefore form below 2157 K when the gas contains less CO and much SiO.

**The real process**

Silicon is made industrially by reducing quartz with carbon in an electric arc furnace. The hottest part of such a furnace is, roughly, at 2200 K or above, well beyond the crossing of the two lines. One assumption that clearly fails is that Si, SiO₂, C and CO are the only substances present. Carbide lowers the onset of reaction to about 1780 K and raises the standard-state threshold for silicon to about 2160 K, whereas melting moves the simple crossing by about 20 K. In the furnace SiO is an intermediate as well as a loss: it can react with carbide to give silicon and CO where the gas is rich enough in SiO, and with carbon in the cooler charge to give carbide and CO. With the data used here, the first of these reactions needs an SiO pressure above about 1.5 times the CO pressure at 2200 K, and a higher ratio at lower temperatures. The ratio is sensitive to the rough data: an error of 5 kJ in the free energy of this reaction changes it by a factor of about 1.3. Temperature and gas composition vary from place to place, so no single equilibrium temperature describes the whole furnace.

For a silica part or film in contact with carbon, the crossing is likewise not a safe upper temperature. With the rough data used here, carbide can form from about 1780 K at 1 bar of CO, and at lower temperatures if the CO is removed. Whether damage is seen within a given time also depends on reaction rates, which the free energies do not supply.

The numerical output below lists the input data and the main results.

Table of computed values

```
GIVEN LINES, kJ per mol O2
silicon: -907.0 + (0.1750) T
carbon: -223.4 + (-0.1753) T
h = 683.6 kJ, s = 0.3503 kJ/K
crossing h/s = 1951.5 K = 1678.3 C
crossing by Gibbs minimization = 1951.5 K
T = 1800.0 K: g_Si = -592.00, g_C = -538.94, difference g_C - g_Si = 53.06 kJ
T = 1951.5 K: g_Si = -565.49, g_C = -565.49, difference g_C - g_Si = 0.00 kJ
T = 2100.0 K: g_Si = -539.50, g_C = -591.53, difference g_C - g_Si = -52.03 kJ
O2 pressure at crossing = 7.31e-16 bar
CO PRESSURE
gas constant R = 0.008314 kJ/(mol K)
equilibrium CO pressure at 1800 K = 0.170 bar
crossing at 0.01 bar CO = 1601 K
ACCURACY
coefficient rounding: 1946.8 to 1956.1 K
shift per kJ error = 2.85 K; for 5 kJ = 14.3 K
NEGLECTED EFFECTS, ROUGH DATA
Si fusion: 50 kJ/mol at 1687 K
SiO2 fusion: 10 kJ/mol at 2000 K
SiC formation: -73.0 + (0.0075) T kJ/mol
SiO gas formation: -104.0 + (-0.0825) T kJ/mol
crossing with molten Si = 1931 K, shift -21 K
SiC first forms at 1781 K
Si from SiC + SiO2 at 2157 K (CO at 1 bar)
same with molten silica = 2158 K
SiO pressure over Si + SiO2 at 1931 K = 0.21 bar
SiO pressure over Si + SiO2 at 2157 K = 1.76 bar
CO + SiO reach 1 bar together at 1914 K (no SiC)
there CO = 0.82 bar, SiO = 0.18 bar
```
